## Problem 1. The particle-number distribution

**Lecturer:** A fixed volume $V$ exchanges energy and particles of one species with a reservoir at temperature $T$ and chemical potential $\mu$. Write $\beta=1/kT$, with $k$ Boltzmann's constant, and $Q_N=e^{-\beta F_N}$ for the canonical partition function. The empty system has zero energy, so $Q_0=1$. Find the probability $P(N)$ of $N$ particles, and extract the pressure $p$.

**Student:** *Solution.* A microstate of energy $E$ has the Gibbs weight $e^{\beta(\mu N-E)}$. Summing over the states at fixed $N$ gives

$$P(N;\mu)=\frac{e^{\beta\mu N}Q_N}{\Xi},\qquad \Xi=\sum_N e^{\beta\mu N}Q_N, \tag{1}$$

provided the sum converges. But where is the pressure in a probability?

**Lecturer:** Set $N=0$. Then $P(0)=1/\Xi$, so the grand potential $\Omega=-kT\ln\Xi$ obeys

$$-\ln P(0)=-\beta\Omega. \tag{2}$$

For a homogeneous fluid, $\Omega=-pV$ to leading order in $V$, and hence $\beta pV=-\ln P(0)$.

Try the classical ideal gas of particles of mass $m$, with $Q_N=(V/\Lambda^3)^N/N!$ and $\Lambda=h/\sqrt{2\pi mkT}$. With the activity $z=e^{\beta\mu}/\Lambda^3$, (1) is a Poisson distribution of mean $zV$. Thus $\beta pV=zV=\langle N\rangle$.

**Student:** A fluid in a pore isn't homogeneous.

**Lecturer:** Then keep (2), in which $\Omega$ includes the wall contributions. Replacing $\Omega$ by $-pV$ needs the bulk premise.

## Problem 2. Reweighting

**Lecturer:** Given $P(N;\mu_1)$, find $P(N;\mu_2)$ at the same $T$ and $V$.

**Student:** *Solution.* $Q_N$ does not depend on $\mu$, so it cancels when I divide (1) at $\mu_2$ by (1) at $\mu_1$. That leaves $e^{\beta(\mu_2-\mu_1)N}\,\Xi_1/\Xi_2$. But I don't know $\Xi_2$.

**Lecturer:** Normalisation supplies it: $\Xi_2/\Xi_1=\langle e^{\beta(\mu_2-\mu_1)N}\rangle_1$, averaged at $\mu_1$. Therefore

$$\ln P(N;\mu_2)=\ln P(N;\mu_1)+\beta(\mu_2-\mu_1)N-\ln\left\langle e^{\beta(\mu_2-\mu_1)N}\right\rangle_1. \tag{3}$$

The last term is independent of $N$. Changing $\mu$ adds a straight line to $\ln P$.

## Problem 3. Building the distribution by insertion

**Student:** That tilt can promote values of $N$ that were very improbable at $\mu_1$. How do I get their probabilities?

**Lecturer:** From averages at fixed $N$. Take classical point particles with potential energy $U_N$, walls included, so that

$$Q_N=\frac{Z_N}{N!\,\Lambda^{3N}},\qquad Z_N=\int e^{-\beta U_N}\,d^{3N}r.$$

Find $P(N+1)/P(N)$.

**Student:** *Solution.* By (1), it equals $zZ_{N+1}/[(N+1)Z_N]$. But the extra particle rearranges the others, so how can an $N$-particle average give $Z_{N+1}$?

**Lecturer:** Write $U_{N+1}=U_N+\Delta U$. The integrand factorises into $e^{-\beta U_N}e^{-\beta\Delta U}$, and the second factor reweights the old configurations, which accounts for the rearrangement. So $Z_{N+1}=Z_NV\langle e^{-\beta\Delta U}\rangle_N$. The average runs over canonical $N$-particle configurations and a trial position uniform in $V$. This gives

$$\frac{P(N+1)}{P(N)}=\frac{zV}{N+1}\left\langle e^{-\beta\Delta U}\right\rangle_N. \tag{4}$$

Multiplying successive ratios yields $P(N)/P(0)$, and normalisation fixes $P(0)$.

## Problem 4. Locating coexistence

**Lecturer:** Let $P(N)$ have a dilute peak $a$ and a dense peak $b$. Cut it at a fixed $N^*$ in the valley, and let $W_a$ and $W_b$ be the parts of $\Xi$ with $N<N^*$ and $N\ge N^*$.

For a periodic cube, $V=L^3$, assume

$$\ln W_i=\beta p_i(\mu)V+\epsilon_i,\qquad |\epsilon_i|\le Ke^{-L/\ell},$$

with constants $K$ and $\ell$. The smooth pressure branches $p_i$ cross at the bulk coexistence point $\mu_c$. Their slopes, the densities $\rho_i=dp_i/d\mu$, satisfy $\rho_b-\rho_a\ge\delta>0$. These premises hold on an interval containing $\mu_c$ and the point $\mu_w$ of equal weights. How far apart are the two?

**Student:** *Solution.* Define $G=\ln(W_b/W_a)$. Differentiating the sums gives the difference of the means within the peaks,

$$\frac{\partial G}{\partial(\beta\mu)}=\langle N\rangle_b-\langle N\rangle_a>0, \tag{5}$$

so $\mu_w$ is unique. There $G=0$, which means $\beta V(p_b-p_a)=\epsilon_a-\epsilon_b$. The mean value theorem gives $|p_b-p_a|\ge\delta\,|\mu_w-\mu_c|$, and so

$$|\mu_w-\mu_c|\le\frac{2kT\,K}{V\delta}\,e^{-L/\ell}. \tag{6}$$

But the exponential came from your premise.

**Lecturer:** Yes, and that premise excludes wall terms. A wall contribution of order $L^2$ to $\epsilon_a-\epsilon_b$ would, by the same step, give a shift of order $1/L$.

**Student:** Why not match the peak heights instead?

**Lecturer:** A Gaussian peak of standard deviation $\sigma_i$ has a height proportional to $W_i/\sigma_i$. Equal heights therefore occur at the $\mu_h$ where $G=\ln(\sigma_b/\sigma_a)$. To first order in the shift, (5) gives

$$\beta(\mu_h-\mu_w)=\frac{\ln(\sigma_b/\sigma_a)}{\langle N\rangle_b-\langle N\rangle_a}. \tag{7}$$

For a fixed width ratio other than one, this offset falls as $1/V$, more slowly than the bound (6).

## Problem 5. The depth of the valley

**Lecturer:** Stay in the periodic cube, at $\mu_c$. Assume sharp interfaces of isotropic tension $\gamma$, and let either phase form a sphere, a cylinder or a slab. Take $\ln P(N)$ to be a constant minus $\beta$ times the least excess grand potential at that $N$, up to terms growing more slowly than $L^2$. Find the valley depth $D=\ln(P_{\rm peak}/P_{\rm valley})$.

**Student:** *Solution.* The volume fraction $\phi$ of dense phase follows from $N=V[(1-\phi)\rho_a+\phi\rho_b]$. The pressures are equal, so converting volume costs nothing, and the excess is $\gamma$ times the interface area. At the peaks that area vanishes. In between, shouldn't a sphere win?

**Lecturer:** Compare the shapes at $\phi=1/2$. The sphere has area $(9\pi)^{1/3}L^2$, or 3.05$\,L^2$. A cylinder closing through the boundary has $\sqrt{2\pi}\,L^2$, or 2.51$\,L^2$. A slab has two faces and area $2L^2$, the least of the three.

The slab has that same area at every intermediate $\phi$, so the least area never exceeds $2L^2$, and it reaches this value at half filling. Hence

$$\lim_{L\to\infty}\frac{D}{L^2}=\frac{2\gamma}{kT}. \tag{8}$$

## Problem 6. Nitrogen in a silica pore

**Lecturer:** A spherical pore in a porous silica dielectric exchanges N$_2$ with its vapour at 77 K. We use a model with these assumed parameters, and the results belong to that model:

- incompressible liquid of number density $\rho$ = 17 nm$^{-3}$;
- pore capacity $M$ = 400 molecules;
- surface tension $\gamma$ = 0.009 J/m$^2$;
- wall binding energy per area $S$ = 0.02 J/m$^2$, with range $\xi$ = 0.2 nm.

From $M=4\pi R^3\rho/3$, the radius $R$ is 1.78 nm. The vapour is ideal, so $\beta(\mu-\mu_0)=\ln(p/p_0)\equiv y$, where $\mu_0$ and $p_0$ refer to bulk saturation.

Let the $N$ molecules form a uniform film around an empty core of radius $sR$, with $s=(1-N/M)^{1/3}$. Define the model by $\beta F_N=\beta\mu_0N+f(s)$, where

$$f(s)=A(s^2-1)-B\left[1-e^{-C(1-s)}\right],$$

and $A=4\pi\beta\gamma R^2$, $B=4\pi\beta SR^2$, $C=R/\xi$. The first term describes the shrinking free surface, the second the wall binding, which saturates as the film thickens. Find the peaks of $P(N)$.

**Student:** *Solution.* Since $f(1)=0$, we have $Q_0=1$ as required, and (1) becomes

$$\ln P(N)=yN-f(s)-\ln\Xi. \tag{9}$$

To locate extrema I treat $N$ as continuous, so the logarithm of the ratio (4) becomes a slope. With $dN/ds=-3Ms^2$,

$$\frac{d\ln P}{dN}=y+g(s),\qquad g(s)=\frac{2A}{3Ms}+\frac{BC\,e^{-C(1-s)}}{3Ms^2}.$$

I don't see why that gives two peaks.

**Lecturer:** Both terms of $g$ are strictly convex, so $y+g$ has at most two zeros. When both lie in $0<s<1$, the slope is positive, then negative, then positive as $N$ grows. There is a film peak, a valley, and a filled peak at the end point $N=M$.

## Problem 7. The condensation pressure

**Lecturer:** Find the pressure at which this pore fills, the valley depth there, and the grand potential.

**Student:** But a pore has walls, so (6) and (8) don't apply. And $\Xi$ is a polynomial in $e^{\beta\mu}$ with positive coefficients, so $\langle N\rangle$ has no jump.

**Lecturer:** *Solution.* Correct, so we define the condensation pressure $p_w$ by equal weights: film and filled pore are equally probable. Equations (2), (3) and (5) remain valid.

Start from equal heights. By (9), these require

$$y=-g(s),\qquad yMs^3+f(s)-f(0)=0.$$

The solution is $p_h/p_0$ = 0.206. The valley then lies nearest to $N^*$ = 375, where we cut.

**Student:** Isn't that already the answer?

**Lecturer:** Sum the probabilities (9) over the integers $N\ge N^*$, and evaluate the sum over the broad film peak as an integral up to $N^*-1/2$. The film peak has a standard deviation of 13.1 molecules, while the filled peak holds a fraction 0.991 of its weight at $N=M$ alone. At equal heights the pore is therefore filled with probability 0.030.

Now reweight with (3), using Newton steps $y\to y-G/(\langle N\rangle_b-\langle N\rangle_a)$ from (5). Two steps give $p_w/p_0$ = 0.212, above $p_h/p_0$. The mean populations of the peaks are 270 and 399.99 molecules.

**Student:** That could depend on your cut.

**Lecturer:** Raising the cut by one transfers the probability $P(N^*)$, which is 1.2 × 10⁻⁸. Measured from the filled peak, the valley depth is

$$D=yMs_v^3+f(s_v)-f(0),$$

where $s_v$ is the smaller zero of $y+g$. At $p_w$ this gives $D$ = 17.6. Equation (2) gives $-\Omega/kT$ = 463.

**Student:** And what if the wall binding has a very short range?

**Lecturer:** Take the equal-height condition as $\xi\to0$. The film becomes infinitely thin, with $N/M\to0$ and $f\to-B$, while the filled pore has $f\to-A-B$. Then $yM=-A$, or

$$\lim_{\xi\to0}\ln\frac{p_h}{p_0}=-\frac{3\gamma}{\rho RkT},$$

so in this limit the peaks have equal heights at $p/p_0$ = 0.432. With the assumed finite range, the model pore condenses at the lower value $p_w/p_0$ = 0.212. Reweighting to either side shows the filling step: the probability of the filled state rises from 4.2 × 10⁻⁴ at $p/p_0$ = 0.20 to 0.992 at $p/p_0$ = 0.22.